# Linear and exponential growth of voids in silica on silicon

**Q.** A silicon wafer with a thin oxide is heated in vacuum, and round holes open in the film. Before you discuss how fast they grow, tell me what is being counted.

**A.** The oxide leaves as gas by the reaction

$$\mathrm{Si+SiO_2\rightarrow 2\,SiO(gas)} .$$

Oxygen balances, with two atoms on each side, and so does silicon. Each SiO$_2$ unit therefore consumes one silicon atom. I take that atom to be a mobile adatom that has reached the rim of the void from its bare silicon floor.

Let the film have uniform thickness $d$ and contain $N$ SiO$_2$ units per volume. When a circular void grows from $R$ to $R+dR$, its area grows by $2\pi R\,dR$, so $Nd\,2\pi R\,dR$ units disappear. If $J$ is the number of adatoms consumed per rim length and time, the same number in time $dt$ is $2\pi R J\,dt$. Equating the two,

$$Nd\,2\pi R\frac{dR}{dt}=2\pi RJ
\quad\Longrightarrow\quad
\frac{dR}{dt}=\frac{J}{Nd}. \tag{1}$$

The growth law is thus decided by how $J$ depends on $R$. I assume that SiO escapes without returning.

**Q.** The perimeter gets longer as the void grows. If the reaction takes place there, shouldn't growth accelerate?

**A.** The total reaction rate does increase, but so does the amount of oxide to be removed per step $dR$. Both are proportional to $2\pi R$, and the factor cancels in (1).

To find $J$, suppose adatoms are created at rate $G$ per floor area, and each is lost on the floor after a mean time $\tau$, mainly by rejoining a step. If the rim takes too few to disturb this balance, the adatom density $c$ satisfies $G=c/\tau$, so

$$c=c_0\equiv G\tau .$$

Let the rim reaction be first order, consuming $\kappa c$ adatoms per length and time. The coefficient $\kappa$ has the dimension of a speed. Then $J=\kappa c_0$, which does not contain $R$, and

$$\frac{dR}{dt}=v\equiv\frac{\kappa c_0}{Nd},\qquad R=R_0+vt. \tag{2}$$

This is linear growth limited by the perimeter reaction.

**Q.** And if the floor cannot supply adatoms fast enough?

**A.** Take the opposite extreme, in which the rim catches every adatom created. The floor makes $G\pi R^2$ per time and the rim consumes $2\pi RJ$. Hence $J=GR/2$, and (1) gives

$$\frac{dR}{dt}=\frac{GR}{2Nd}=\frac{R}{T},\qquad T\equiv\frac{2Nd}{G}. \tag{3}$$

Separating variables, $dR/R=dt/T$, so $R=R_0e^{t/T}$. The factor 2 is the ratio of perimeter times radius to area, $2\pi R\cdot R/\pi R^2$. A larger void has more source area per length of rim, and growth enlarges the source further.

**Q.** You have assumed the answer twice: first that the rim takes almost nothing, then that it takes everything. What decides between them?

**A.** The adatom balance on the floor decides. Let adatoms diffuse with diffusivity $D$. If the density adjusts quickly compared with the growth of the void, it obeys the steady equation

$$D\left(c''+\frac{c'}{r}\right)-\frac{c}{\tau}+G=0,\qquad -Dc'(R)=\kappa c(R). \tag{4}$$

The rim condition says that the outward diffusion current equals the reaction rate; $c'$ is negative there.

Define $\lambda=\sqrt{D\tau}$ and $u=c_0-c$. Dividing (4) by $D$ and using $G/D=c_0/\lambda^2$ gives

$$u''+\frac{u'}{r}=\frac{u}{\lambda^2}.$$

Its solutions are the modified Bessel functions $I_0(r/\lambda)$ and $K_0(r/\lambda)$. The second diverges at the centre and is discarded, leaving

$$c=c_0\left[1-A\,I_0(r/\lambda)\right].$$

Since $I_0'=I_1$, the rim condition with $x=R/\lambda$ reads

$$\frac{D}{\lambda}A I_1(x)=\kappa\left[1-A I_0(x)\right]
\ \Longrightarrow\
A=\frac{\kappa}{\kappa I_0(x)+(D/\lambda)I_1(x)}.$$

The left side of the rim condition, multiplied by $c_0$, is $J$. Inserting $A$ and dividing numerator and denominator by $(D/\lambda)I_1$,

$$J=\frac{\kappa c_0}{1+\dfrac{\kappa\lambda}{D}\dfrac{I_0(x)}{I_1(x)}}. \tag{5}$$

Taking the reciprocal shows two resistances in series:

$$\frac1J=\frac1{\kappa c_0}+\frac{\lambda}{Dc_0}\frac{I_0(x)}{I_1(x)} .$$

The first belongs to the reaction and the second to supply.

**Q.** Bessel functions do not look like either of your simple laws.

**A.** They simplify when the void is small compared with $\lambda$. The series $I_0\simeq1+x^2/4$ and $I_1\simeq(x/2)(1+x^2/8)$ give

$$\frac{I_0}{I_1}\simeq\frac2x\left(1+\frac{x^2}{8}\right).$$

At leading order the second term in the denominator of (5) is

$$\frac{\kappa\lambda}{D}\frac{2\lambda}{R}=\frac{2\kappa\lambda^2}{DR}=\frac{2\kappa\tau}{R},$$

because $\lambda^2=D\tau$. With $R_*\equiv2\kappa\tau$, therefore,

$$\frac{dR}{dt}=v\,\frac{R}{R+R_*}\qquad(R\ll\lambda). \tag{6}$$

For $R\gg R_*$ this is the constant speed $v$. For $R\ll R_*$ it is $vR/R_*$, and

$$\frac{v}{R_*}=\frac{\kappa G\tau}{Nd}\,\frac1{2\kappa\tau}=\frac{G}{2Nd}=\frac1T,$$

which is (3). Both extremes belong to one void at different sizes. Exponential growth requires $R\ll R_*$ as well as $R\ll\lambda$.

I tested (5) against a finite-volume solution of (4), with $G=0.2\ \mathrm{nm^{-2}s^{-1}}$, $\tau=0.1$ s and $D=4\times10^7\ \mathrm{nm^2/s}$. For radii from 10 to 20,000 nm and $\kappa$ from 10 to $10^6$ nm/s, the largest relative difference in $J$ was $1.8\times10^{-5}$.

**Q.** Why call the small void "adatom limited"? Its speed might still depend on the reaction.

**A.** First look at where the adatoms go. The share captured by the rim is

$$\frac{2\pi RJ}{G\pi R^2}=\frac{2J}{GR}=\frac{2\kappa\tau}{R+R_*}=\frac{R_*}{R+R_*}. \tag{7}$$

A small void loses few adatoms to its steps, so a faster reaction has almost nothing more to catch. The sensitivity follows from the logarithm of (6),

$$\ln\frac{dR}{dt}=\ln\frac{GR}{Nd}+\ln\kappa+\ln\tau-\ln(R+2\kappa\tau).$$

Differentiating with respect to $\ln\kappa$ at fixed $G$, $\tau$ and $R$,

$$\frac{\partial\ln(dR/dt)}{\partial\ln\kappa}=1-\frac{R_*}{R+R_*}=\frac{R}{R+R_*}. \tag{8}$$

This tends to zero in the exponential regime and to one in the linear regime. The sensitivity to $\tau$ at fixed $G$ is the same, since $\kappa$ and $\tau$ enter only as a product. The sensitivity to $G$ at fixed $\tau$ is one in both regimes: even the reaction-limited void needs adatoms, through $c_0=G\tau$. What distinguishes the regimes is whether a change in $\kappa$ matters.

The finite-volume solution at radii of 10, 100 and 400 nm, with $\kappa=50$ and 1000 nm/s, reproduced (7) within $5.5\times10^{-4}$ and both sensitivities within $1.1\times10^{-3}$, as absolute differences.

**Q.** Is adatom-limited growth the same as diffusion-limited growth?

**A.** No. Equation (6) does not contain $D$ at fixed $\tau$. Take $R\ll\lambda$ and $R\ll R_*$, so that floor losses can be dropped. Then (4) becomes $D(rc')'=-Gr$. Integrating from the centre gives $-Dc'=Gr/2$, and a second integration gives

$$c(r)=c(R)+\frac{G(R^2-r^2)}{4D},\qquad c(R)=\frac{GR}{2\kappa}.$$

The rim current is $GR/2$ whatever $D$ is, provided $D$ stays large enough that $R\ll\lambda$. Diffusion sets only the slope of the profile, with

$$\frac{c(0)}{c(R)}=1+\frac{\kappa R}{2D}.$$

For an extreme case, take $R=100$ nm and $\kappa=10^8$ nm/s, with the other values as before. The ratio is then 126. The numerical output shows 109 because it uses the outermost of 800 cells, whose middle lies 0.0625 nm inside the rim. There the formula gives a density 1.156 times $c(R)$, and $126/1.156=109$. Despite this steep profile, the computed flux is 0.9997 of $GR/2$.

**Q.** Then give me $R(t)$, including the change from one law to the other.

**A.** Multiply (6) by $(R+R_*)/R$ and integrate from $R_0$ at $t=0$:

$$\int_{R_0}^{R}\left(1+\frac{R_*}{R'}\right)dR'=vt
\ \Longrightarrow\
R-R_0+R_*\ln\frac{R}{R_0}=vt. \tag{9}$$

For an explicit form, divide by $R_*$, put $y=R/R_*$ and $y_0=R_0/R_*$, and use $v/R_*=1/T$. Then $y+\ln y=y_0+\ln y_0+t/T$. Exponentiating, $ye^y=y_0e^{y_0+t/T}$. The Lambert function $W$ is defined by $W(z)e^{W(z)}=z$, so

$$R=R_*\,W\!\left(\frac{R_0}{R_*}e^{R_0/R_*+t/T}\right). \tag{10}$$

While $R\ll R_*$, the logarithm in (9) dominates and $R\simeq R_0e^{t/T}$. When $R\gg R_*$, the speed approaches $v$. The radius still lags behind $R_0+vt$ by $R_*\ln(R/R_0)$. This lag keeps growing, but ever more slowly relative to $R$.

**Q.** Suppose the reaction is so fast that $R_*$ is enormous. Does the void then grow exponentially for ever?

**A.** No, because $\lambda$ intervenes. For $R\gg\lambda$ both Bessel functions approach $e^x/\sqrt{2\pi x}$, so $I_0/I_1\to1$ and

$$J\to\frac{\kappa c_0}{1+\kappa\lambda/D}. \tag{11}$$

This is independent of $R$, so growth is again linear. If $\kappa\lambda/D\gg1$, it becomes $J=c_0D/\lambda=G\tau D/\lambda=G\lambda$. The rim is fed mainly by a band of width about $\lambda$. An adatom created at distance $s$ from the rim arrives with a chance of roughly $e^{-s/\lambda}$, so about 63% of the captured adatoms come from within $\lambda$ and few from beyond $3\lambda$.

Linear growth therefore does not by itself prove that the reaction is the bottleneck. Within this model, with fixed coefficients and an isolated void, exponential growth is a stage that ends once $R$ reaches the smaller of $R_*$ and $\lambda$, roughly speaking. At $R=50\lambda$, the finite-volume flux agreed with (11) within 1.5% for both $\kappa=1000$ and $10^6$ nm/s.

**Q.** You used a steady adatom density under a moving rim. Why is that allowed?

**A.** It is enough that three ratios are small. Losses on the floor alone relax the density within about $\tau$, and the rim speeds this up. By (6), the growth time $R/(dR/dt)=(R+R_*)/v$ is never shorter than $R_*/v=T$, so the density keeps up if $\tau\ll T$. Diffusion across the void takes about $R^2/D$ against a growth time of at least $R/v$, so it too is fast if $vR/D\ll1$. This second condition is not necessary: in a void much wider than $\lambda$, most adatoms that reach the rim come from a band of width about $\lambda$, and floor losses settle the density farther inside. Finally, newly exposed floor must be filled with adatoms, which costs little if $c_0\ll Nd$. Since $\tau/T=c_0/(2Nd)$, the first and last conditions are really one.

I also solved the time-dependent diffusion problem with a moving rim, starting from 10 nm and an empty floor, without the steady assumption. I took $Nd=22.05\ \mathrm{nm^{-2}}$ and kept $G$, $\tau$ and $D$ as before. With $\kappa=0.1$ nm/s, the increase in radius followed the linear law within 0.073% at six equally spaced times, when the radius was between about 58 and 300 nm. Nearer the start the deviation is larger, about $R_*/R_0=0.2\%$ once the floor has filled. With $\kappa=10^6$ nm/s, the radius followed the exponential within 0.28% for a time $3.4T$.

**Q.** Let us have a case between those extremes, in units I can picture.

**A.** Take a 1 nm oxide on Si(001) in ultrahigh vacuum at 1000 K. A density of 2.2 g/cm$^3$ gives $N=22.05\ \mathrm{nm^{-3}}$. Keep $G=0.2\ \mathrm{nm^{-2}s^{-1}}$, $\tau=0.1$ s and $D=4\times10^7\ \mathrm{nm^2/s}$, and set $\kappa=1000$ nm/s. Then

$$c_0=0.2\times0.1=0.02\ \mathrm{nm^{-2}},\qquad R_*=2\times1000\times0.1=200\ \mathrm{nm},$$

$$\lambda=\sqrt{4\times10^7\times0.1}=2000\ \mathrm{nm},$$

$$v=\frac{1000\times0.02}{22.05}=0.907\ \mathrm{nm/s},\qquad T=\frac{2\times22.05}{0.2}=220.5\ \mathrm{s}.$$

The linear speed is 0.054 µm/min, and the exponential doubling time is $T\ln2=153$ s. For a void starting at $R_0=10$ nm, the moving-rim calculation gives:

| $t$ (s) | $R$ (nm) | $R_0e^{t/T}$ (nm) | $R_0+vt$ (nm) |
|---:|---:|---:|---:|
| 100 | 15.3 | 15.7 | 101 |
| 400 | 50.2 | 61.4 | 373 |
| 800 | 169 | 376 | 736 |
| 2000 | 917 | 86,914 | 1824 |

At 100 s the exponential is 3% too high; at 400 s it is 22% too high. By (9), growth from 10 to 20 nm takes $(10+200\ln2)/0.907=164$ s, while growth from 500 to 1000 nm takes $(500+200\ln2)/0.907=704$ s. An exponential would give equal times.

**Q.** At 2000 s your void is still only half as large as the linear law predicts. Has it really become linear?

**A.** Not fully. The last column starts the full speed $v$ at time zero, whereas the real start was at $0.907\times10/210=0.043$ nm/s. Much of the deficit is inherited from that slow beginning. At 917 nm, (6) gives $0.907\times917/1117=0.74$ nm/s, still 18% below $v$.

Formula (10) gives 919.7 nm at 2000 s, against 917.3 nm from the moving-rim calculation. Most of this gap comes from finite $\lambda$. The dropped factor $1+x^2/8$ adds $(R_*/R)(R^2/8\lambda^2)$ to the integrand of (9), and hence about $R_*R^2/16\lambda^2=2.6$ nm to its left side. At fixed $t$ this lowers $R$ by $2.6\times917/1117\simeq2.2$ nm. For a very wide void, $\kappa\lambda/D=0.05$, and (11) lowers the final speed to $0.907/1.05=0.864$ nm/s.

The steady assumption is safe here: $\tau/T$ is below $10^{-3}$, $vR/D$ is $2.1\times10^{-5}$ at the final radius, and $c_0/Nd$ is $9\times10^{-4}$.

**Q.** How close is this to a real wafer?

**A.** Void formation in ultrathin oxides under these conditions is a real process, but the four kinetic coefficients are round values, not measurements. Their least typical consequence is probably $\lambda=2000$ nm, which follows from $D$ and $\tau$. Ordinary wafers can have steps about 100 nm apart, so such a long $\lambda$ needs steps that capture adatoms poorly. Wide terraces would not justify the model: between perfectly absorbing steps a distance $L$ apart, the mean loss time is $L^2/12D$, so $\lambda=2000$ nm needs $L\simeq6900$ nm, more than the diameter of any void in the table. A uniform $\tau$ requires many steps inside the void, or losses on the terraces themselves. Even with steps 100 nm apart, a 10 nm void usually contains none, so the early part of the example describes an averaged floor, not a prediction for one real void. If $\lambda$ were 200 nm at the same $D$ and $\kappa$, then $\tau=\lambda^2/D$ would fall a hundredfold and $R_*$ would be 2 nm. In this averaged model, a void starting at 10 nm would then show almost no exponential stage. The floor also changes: one silicon atom leaves per oxide unit, so if the floor is the sole source it recedes on average by 0.44 nm, or 3.3 atomic layers. Its steps must rearrange, and constant $G$ and $\tau$ are therefore idealizations.

**Q.** What else could spoil the numbers?

**A.** Temperature is a large concern. With a rough activation energy of 3.5 eV, a 10 K increase multiplies a rate by 1.5. If $G$ has that activation energy, the doubling time falls from 153 s to about 100 s.

Neighbouring voids matter later. For randomly placed voids of equal radius with density $n$, the chance that a rim point already lies inside another void is $1-e^{-n\pi R^2}$. At a rough $n=10^7\ \mathrm{cm^{-2}}$, this is 23% at the final radius, and the isolated circle is then a poor description.

Residual oxygen at $10^{-9}$ Torr, with the gas at 300 K, strikes the floor at $3.6\times10^{-3}\ \mathrm{nm^{-2}s^{-1}}$. If every molecule removed two silicon atoms as SiO, the loss would be 3.6% of $G$; this is an upper bound for that reaction. Silicon sublimation, with a rough barrier of 4.5 eV and an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, is about $10^{-8}$ of $G$.

**Q.** And the curved rim of a tiny void? Surely its energy matters most at the start.

**A.** Let the side wall have surface energy $\gamma$. Its area is $2\pi Rd$, so an advance $dR$ costs $2\pi d\gamma\,dR$ while removing $2\pi RNd\,dR$ units. The cost per unit is $\gamma/(NR)$. With a rough $\gamma=0.3\ \mathrm{J/m^2}$ it is $0.099\,k_BT$ at 10 nm. If all of it were added to the reaction barrier, $\kappa$ would fall by 9.4%. The speed would fall by only 0.5%, because the sensitivity (8) is $10/210=0.048$ there. A void limited by adatom supply is insensitive to its rim reaction.

**Q.** If I measured $R(t)$, how could I separate the two regimes without guessing where one ends?

**A.** For $R\ll\lambda$, divide $R$ by (6):

$$\frac{R}{dR/dt}=\frac{R+R_*}{v}=T+\frac{R}{v}.$$

Plot the left side against $R$. A horizontal line means exponential growth, and a line through the origin means linear growth. A sloping line with a positive intercept contains both, with intercept $T$, slope $1/v$ and $R_*=vT$. This reading requires an isolated void, steady temperature and constant coefficients. The slope gives $R_*$ only if $R\ll8\lambda^2/R_*$ as well; with a very fast rim, the small correction from finite $\lambda$ otherwise imitates a slope. To attribute the linear part to the reaction, one must also know that $R_*\ll2\lambda$, since (11) allows linear growth with a fast rim. The remaining figures are in the numerical output.

## Computed values

```
Temperature 1000 K; oxide thickness d 1.0 nm
Oxide density 2.2 g/cm3; N 22.05 nm^-3; N d 22.05 nm^-2
Adatom creation G 0.20 nm^-2 s^-1; loss time tau 0.10 s
Diffusivity D 4.0e+07 nm2/s; rim coefficient kappa 1000 nm/s
Adatom density c0 = G tau: 0.020 nm^-2; c0/(N d) 9.07e-04
Diffusion length lambda 2000 nm; crossover radius Rstar 200 nm
Linear speed v 0.9070 nm/s = 0.0544 um/min
Exponential time constant T 220.5 s; doubling 152.8 s
Very wide void speed 0.8638 nm/s
Start radius R0 10 nm; start speed 0.0432 nm/s
Captured share at R0 0.952; at 1000 nm 0.167
Crossover law: time 10 to 20 nm 163.9 s
Crossover law: time 10 to 200 nm 870.1 s
Crossover law: time 500 to 1000 nm 704.1 s
t (s) | R moving-rim | R crossover law | pure exponential | pure linear (nm)
    0 |   10.00 |   10.00 |     10.00 |    10.00
  100 |   15.32 |   15.32 |     15.74 |   100.70
  200 |   23.19 |   23.19 |     24.77 |   191.40
  400 |   50.17 |   50.18 |     61.35 |   372.80
  800 |  169.42 |  169.52 |    376.39 |   735.61
 1200 |  373.61 |  374.05 |   2309.16 |  1098.41
 1600 |  630.78 |  631.96 |  14166.82 |  1461.21
 2000 |  917.26 |  919.72 |  86914.13 |  1824.02
Largest relative error, rim flux formula 1.8e-05
Largest error, captured share 5.5e-04; sensitivities 1.1e-03
Slow rim kappa 0.1 nm/s: largest deviation from linear 7.3e-04
Fast rim kappa 1e+06 nm/s: deviation from exponential 2.8e-03
Example: largest deviation of crossover law 2.7e-03
Steep profile, R 100 nm, kappa 1e8 nm/s: centre/rim 109
Steep profile: rim flux over G R/2 0.9997
Quasi-steady measure v R/D at final radius 2.1e-05
Finite lambda lowers speed at final radius by 0.46 %
Residual O2 1e-09 Torr (gas 300 K): flux 3.59e-03 nm^-2 s^-1
O2 etching bound, two Si per O2, relative to G 3.6 %
Si sublimation (rough 4.5 eV, 1e+13 /s) over G 7.1e-09
Rim curvature (rough 0.3 J/m2) at R0: energy/kT 0.099
Rim curvature: kappa down 9.4 %, speed down 0.49 %
Mean floor recession 0.441 nm = 3.3 atomic layers
Rough void density 1e+07 cm^-2: rim overlap at end 23 %
10 K hotter, rough activation 3.5 eV: rate factor 1.50
```
